# Phase-coherent transport need not be ballistic: one impurity in a single-mode wire: verification in Python

```python
"""
Result under test: a static impurity g*delta(x) in a single-mode wire keeps the
electron coherent but partly reflects it, so that G = (2e^2/h) T with
    T = 1/(1 + beta^2),  beta = g/(hbar v),  t = 1/(1 + i beta),  r = t - 1.
Two equal impurities at distance d give interference:
    T2 = |t^2 / (1 - r^2 exp(2ikd))|^2,
while loss of phase memory between them gives T/(1 + R), R = 1 - T.
Symbols: k wave number, v velocity, E energy above the bottom of the mode,
t and r transmission and reflection amplitudes, f Fermi function.
Lengths are in nm and energies in eV. The parameters are round values in the
rough regime of a thin InAs nanowire with a close metal gate.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.special import expit

# ---------------------------------------------------------------- parameters
mass_ratio = 0.03
fermi_energy = 0.020
mode_spacing = 0.060
barrier_height, barrier_width = 0.040, 5.0
strength = barrier_height * barrier_width
temperature_cold, temperature_warm = 4.0, 30.0
band_gap = 0.4            # rough, for the nonparabolicity estimate
spin_orbit = 0.020        # eV nm, rough
dielectric = 15.0         # rough
gate_distance = 15.0      # from the wire axis

kinetic = sc.hbar**2 / (2 * mass_ratio * sc.m_e) / sc.e / 1e-18  # hbar^2/2m
boltzmann = sc.k / sc.e
quantum = 2 * sc.e**2 / sc.h * 1e6                               # microsiemens


def amplitudes(energy):
    """Derived formula for one delta impurity: k, t, r."""
    k = np.sqrt(energy / kinetic)
    beta = strength / (2 * kinetic * k)
    t = 1 / (1 + 1j * beta)
    return k, t, -1j * beta * t


def two_impurities(energy, distance):
    k, t, r = amplitudes(energy)
    return abs(t**2 / (1 - r**2 * np.exp(2j * k * distance)))**2


k_fermi, t_one, r_one = amplitudes(fermi_energy)
hbar_v = 2 * kinetic * k_fermi
beta_fermi = strength / hbar_v
T_one, R_one = abs(t_one)**2, abs(r_one)**2

# ------------------------------- scattering solved directly on a lattice
step = 0.5
x = np.arange(-200, 201) * step
hop = kinetic / step**2


def lattice_scattering(potential, energy):
    """Wave from the left; potential is a vector or a (nonlocal) matrix."""
    size = len(x)
    phase = np.arccos(1 - energy / (2 * hop))
    k = phase / step
    matrix = np.diag(np.full(size, 2 * hop - energy, dtype=complex))
    matrix -= hop * (np.eye(size, k=1) + np.eye(size, k=-1))
    matrix += np.diag(potential) if np.ndim(potential) == 1 else potential
    matrix[0, 0] -= hop * np.exp(1j * phase)
    matrix[-1, -1] -= hop * np.exp(1j * phase)
    incoming = np.exp(1j * k * x[0])
    source = np.zeros(size, dtype=complex)
    source[0] = -2j * hop * np.sin(phase) * incoming
    psi = np.linalg.solve(matrix, source)
    t = psi[-1] * np.exp(-1j * k * x[-1])
    r = (psi[0] - incoming) * incoming
    return t, r


def spike(position):
    site = np.zeros(len(x))
    site[np.argmin(abs(x - position))] = strength / step
    return site


t_lattice, r_lattice = lattice_scattering(spike(0.0), fermi_energy)
assert abs(t_lattice - t_one) < 3e-3      # lattice error of order (k step)^2
assert abs(r_lattice - r_one) < 3e-3
assert abs(abs(t_lattice)**2 + abs(r_lattice)**2 - 1) < 1e-9

# ------------- conductance from time evolution of a biased, finite chain
# Energies in units of the hopping, times in hbar/hopping.
chain_bias, chain_kT, chain_mu, chain_impurity = 0.2, 0.03, 1.0, 1.1


def evolved_conductance(impurity):
    """Mean current after release of a density step, in units of e^2/h/spin."""
    size, centre = 601, 300
    chain = 2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)
    chain[centre, centre] += impurity
    tilt = np.diag(chain_bias / 2 * np.sign(np.arange(size) - centre))
    levels0, states0 = np.linalg.eigh(chain + tilt)
    filling = expit(-(levels0 - chain_mu) / chain_kT)
    density = (states0 * filling) @ states0.T
    levels, states = np.linalg.eigh(chain)
    density = states.T @ density @ states
    currents = []
    for time in np.linspace(100, 280, 19):
        turn = np.exp(-1j * levels * time)
        left, right = states[centre + 1] * turn, states[centre + 2] * turn
        currents.append(2 * np.imag(right @ density @ left.conj()))
    return np.mean(currents) * 2 * np.pi / chain_bias


chain_E = np.linspace(1e-6, 4 - 1e-6, 40001)
window = (expit(-(chain_E - chain_mu - chain_bias / 2) / chain_kT)
          - expit(-(chain_E - chain_mu + chain_bias / 2) / chain_kT))
chain_T = 1 / (1 + chain_impurity**2 / (chain_E * (4 - chain_E)))
landauer_chain = trapezoid(chain_T * window, chain_E) / chain_bias
evolved_clean = evolved_conductance(0.0)
evolved_impurity = evolved_conductance(chain_impurity)
# one per cent allows for the slow transient of electrons near the band bottom
assert abs(evolved_clean - 1) < 0.01
assert abs(evolved_impurity - landauer_chain) < 0.01

# ------------------------------------- two impurities: fringes or no fringes
distances = np.arange(100, 125)            # one fringe period in 1 nm steps
scan = np.array([abs(lattice_scattering(spike(-d / 2) + spike(d / 2),
                                        fermi_energy)[0])**2
                 for d in distances])
assert np.max(abs(scan - two_impurities(fermi_energy, distances))) < 0.01
T_minimum = (T_one / (1 + R_one))**2
assert abs(scan.min() - T_minimum) < 0.015  # 1 nm sampling of the minimum
assert scan.max() > 0.98                    # 1 nm sampling of the maximum

T_incoherent = T_one / (1 + R_one)
ladder = sum(T_one**2 * R_one**(2 * n) for n in range(60))
assert abs(ladder - T_incoherent) < 1e-12
assert abs(scan.mean() - ladder) < 0.01     # phase average = lost phase memory

period = np.pi / k_fermi
d_peak = (-np.angle(r_one) / k_fermi) % period
d_peak += period * np.ceil((100 - d_peak) / period)
d_dip = d_peak + period / 2
if d_dip > 100 + period:
    d_dip -= period
assert abs(two_impurities(fermi_energy, d_peak) - 1) < 1e-9

# ----------------------------------------------------------- thermal average
energies = np.linspace(1e-6, mode_spacing, 12001)


def thermal(transmission, temperature):
    kT = boltzmann * temperature
    weight = 1 / (4 * kT * np.cosh((energies - fermi_energy) / (2 * kT))**2)
    return trapezoid(transmission * weight, energies)


single_curve = abs(amplitudes(energies)[1])**2
peak_curve = two_impurities(energies, d_peak)
dip_curve = two_impurities(energies, d_dip)
single_cold = thermal(single_curve, temperature_cold)
peak_cold, dip_cold = (thermal(c, temperature_cold)
                       for c in (peak_curve, dip_curve))
peak_warm, dip_warm = (thermal(c, temperature_warm)
                       for c in (peak_curve, dip_curve))
assert peak_cold - dip_cold > 0.5
assert abs(peak_warm - T_incoherent) < 0.05
assert abs(dip_warm - T_incoherent) < 0.05

# --------------------------------------------- sizes of the neglected effects
# Finite width: square barrier, end sites carrying half weight.
square = np.where(abs(x) < barrier_width / 2 - 1e-9, barrier_height, 0.0)
square[np.isclose(abs(x), barrier_width / 2)] = barrier_height / 2
T_square = abs(lattice_scattering(square, fermi_energy)[0])**2

# Closed modes of one transverse direction: impurity 5 nm off the axis, Gaussian
# across the wire (width 3 nm) and a delta function along it.
mode_length = np.sqrt(2 * kinetic / mode_spacing)
y = np.linspace(-60, 60, 4001)
u = y / mode_length
modes = [np.exp(-u**2 / 2) / np.sqrt(mode_length * np.sqrt(np.pi))]
modes.append(np.sqrt(2) * u * modes[0])
for n in range(1, 11):
    modes.append(np.sqrt(2 / (n + 1)) * u * modes[n]
                 - np.sqrt(n / (n + 1)) * modes[n - 1])
modes = np.array(modes)
coupling = (modes * np.exp(-(y - 5)**2 / 18)) @ modes.T
coupling *= strength / coupling[0, 0]
decay = np.zeros(len(modes), dtype=complex)
decay[0] = -1j * k_fermi
decay[1:] = np.sqrt((np.arange(1, len(modes)) * mode_spacing
                     - fermi_energy) / kinetic)
drive = np.zeros(len(modes), dtype=complex)
drive[0] = 2 * kinetic * decay[0]
T_modes = abs(np.linalg.solve(coupling + np.diag(2 * kinetic * decay),
                              drive)[0])**2

# Nonparabolic band E(1 + E/gap) = hbar^2 k^2/2m. Only the velocity is changed:
# the reduced overlap of the states at k and -k, which weakens backscattering
# in a two-band model, is left out, so this is not the full band correction.
k_kane = np.sqrt(fermi_energy * (1 + fermi_energy / band_gap) / kinetic)
hbar_v_kane = 2 * kinetic * k_kane / (1 + 2 * fermi_energy / band_gap)
T_kane = 1 / (1 + (strength / hbar_v_kane)**2)

# Linear spin-orbit coupling in one mode only lowers the mode bottom. T changes
# because the chemical potential is held fixed; at a fixed energy above the
# lowered bottom it would stay the same.
shift_so = spin_orbit**2 / (4 * kinetic)
T_so = abs(amplitudes(fermi_energy + shift_so)[1])**2

# Electron repulsion: one Hartree-Fock step with the density matrix that the
# impurity disturbs, minus that of the clean wire, per spin. The exchange
# self-energy of the clean wire is left out, and T still depends on the length
# of the interacting region, so the result is only a rough estimate.
nodes, weights = np.polynomial.legendre.leggauss(120)
k_nodes = k_fermi * (nodes + 1) / 2
k_weights = weights * k_fermi / 2 / (2 * np.pi)
r_nodes = amplitudes(kinetic * k_nodes**2)[2]
right_wave = np.exp(1j * np.outer(x, k_nodes))
scattered = r_nodes * np.exp(1j * np.outer(abs(x), k_nodes))
disturbed = np.zeros((len(x), len(x)))
for wave in (right_wave, right_wave.conj()):
    total = wave + scattered
    disturbed += np.real((total * k_weights) @ total.conj().T
                         - (wave * k_weights) @ wave.conj().T)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 / dielectric
gap2 = (x[:, None] - x[None, :])**2 + mode_length**2
repulsion = coulomb * (1 / np.sqrt(gap2)
                       - 1 / np.sqrt(gap2 + 4 * gate_distance**2))
hartree = np.diag(2 * step * repulsion @ np.diag(disturbed))
mean_field = hartree - step * repulsion * disturbed


def repelled(scale):
    t, r = lattice_scattering(np.diag(spike(0.0)) + scale * mean_field,
                              fermi_energy)
    assert abs(abs(t)**2 + abs(r)**2 - 1) < 1e-8
    return abs(t)**2


T_half, T_full = repelled(0.5), repelled(1.0)
# The conclusion T < 1 must survive each of these estimates.
assert max(T_square, T_modes, T_kane, T_so, T_half, T_full,
           single_cold) < 0.95


# -------------------------------------------------------------------- output
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("effective mass", mass_ratio, "m_e", 3)
show("Fermi energy above mode bottom", fermi_energy * 1e3, "meV", 1)
show("mode spacing", mode_spacing * 1e3, "meV", 1)
show("impurity strength g", strength, "eV nm", 3)
show("hbar^2/2m", kinetic, "eV nm^2")
show("Fermi wave number", k_fermi, "1/nm")
show("hbar v", hbar_v, "eV nm")
show("beta", beta_fermi)
show("T, one impurity", T_one)
show("R, one impurity", R_one)
show("T, one impurity, lattice", abs(t_lattice)**2)
show("phase of t, formula", np.angle(t_one), "rad")
show("phase of t, lattice", np.angle(t_lattice), "rad")
show("2e^2/h", quantum, "uS", 2)
show("G, one impurity", quantum * T_one, "uS", 2)
show("contact resistance h/2e^2", 1e3 / quantum, "kohm", 3)
show("impurity resistance", 1e3 / quantum * R_one / T_one, "kohm", 3)
show("total resistance", 1e3 / quantum / T_one, "kohm", 3)
show("chain G/(2e^2/h), clean, time evolution", evolved_clean)
show("chain G/(2e^2/h), impurity, time evolution", evolved_impurity)
show("chain G/(2e^2/h), impurity, formula", landauer_chain)
show("fringe period in d", period, "nm", 2)
show("d at transmission peak", d_peak, "nm", 2)
show("d at transmission dip", d_dip, "nm", 2)
show("T2 peak, formula", two_impurities(fermi_energy, d_peak))
show("T2 dip, formula", T_minimum)
show("T2 largest in lattice scan", scan.max())
show("T2 smallest in lattice scan", scan.min())
show("T2 mean of lattice scan", scan.mean())
show("T2 without phase memory", T_incoherent)
show("G, two impurities, peak", quantum, "uS", 2)
show("G, two impurities, dip", quantum * T_minimum, "uS", 2)
show("G, two impurities, no phase memory", quantum * T_incoherent, "uS", 2)
show("kT at 4 K", boltzmann * temperature_cold * 1e3, "meV", 3)
show("kT at 30 K", boltzmann * temperature_warm * 1e3, "meV", 3)
show("kT at 300 K", boltzmann * 300 * 1e3, "meV", 2)
show("G/(2e^2/h), one impurity, 4 K", single_cold)
show("G/(2e^2/h), two, peak d, 4 K", peak_cold)
show("G/(2e^2/h), two, dip d, 4 K", dip_cold)
show("G/(2e^2/h), two, peak d, 30 K", peak_warm)
show("G/(2e^2/h), two, dip d, 30 K", dip_warm)
show("T, square barrier 40 meV x 5 nm", T_square)
show("T, off-axis impurity with closed modes", T_modes)
show("rough band gap used", band_gap, "eV", 2)
show("T, nonparabolic velocity only", T_kane)
show("rough spin-orbit coefficient used", spin_orbit * 1e3, "meV nm", 1)
show("spin-orbit energy shift", shift_so * 1e3, "meV")
show("T, with spin-orbit shift at fixed chemical potential", T_so)
show("rough dielectric constant used", dielectric, "", 1)
show("gate distance from axis", gate_distance, "nm", 1)
show("transverse mode length", mode_length, "nm", 2)
show("length of interacting region", x[-1] - x[0], "nm", 1)
show("T, half-strength repulsion, impurity-induced part only", T_half)
show("T, full-strength repulsion, impurity-induced part only", T_full)
print("finished without a failed check")
```

Printed output:

```
effective mass: 0.030 m_e
Fermi energy above mode bottom: 20.0 meV
mode spacing: 60.0 meV
impurity strength g: 0.200 eV nm
hbar^2/2m: 1.2700 eV nm^2
Fermi wave number: 0.1255 1/nm
hbar v: 0.3187 eV nm
beta: 0.6275
T, one impurity: 0.7175
R, one impurity: 0.2825
T, one impurity, lattice: 0.7173
phase of t, formula: -0.5604 rad
phase of t, lattice: -0.5606 rad
2e^2/h: 77.48 uS
G, one impurity: 55.59 uS
contact resistance h/2e^2: 12.906 kohm
impurity resistance: 5.081 kohm
total resistance: 17.988 kohm
chain G/(2e^2/h), clean, time evolution: 1.0000
chain G/(2e^2/h), impurity, time evolution: 0.7117
chain G/(2e^2/h), impurity, formula: 0.7117
fringe period in d: 25.03 nm
d at transmission peak: 117.12 nm
d at transmission dip: 104.60 nm
T2 peak, formula: 1.0000
T2 dip, formula: 0.3130
T2 largest in lattice scan: 0.9996
T2 smallest in lattice scan: 0.3133
T2 mean of lattice scan: 0.5594
T2 without phase memory: 0.5595
G, two impurities, peak: 77.48 uS
G, two impurities, dip: 24.25 uS
G, two impurities, no phase memory: 43.35 uS
kT at 4 K: 0.345 meV
kT at 30 K: 2.585 meV
kT at 300 K: 25.85 meV
G/(2e^2/h), one impurity, 4 K: 0.7174
G/(2e^2/h), two, peak d, 4 K: 0.9143
G/(2e^2/h), two, dip d, 4 K: 0.3233
G/(2e^2/h), two, peak d, 30 K: 0.5599
G/(2e^2/h), two, dip d, 30 K: 0.5367
T, square barrier 40 meV x 5 nm: 0.6906
T, off-axis impurity with closed modes: 0.8104
rough band gap used: 0.40 eV
T, nonparabolic velocity only: 0.6879
rough spin-orbit coefficient used: 20.0 meV nm
spin-orbit energy shift: 0.0787 meV
T, with spin-orbit shift at fixed chemical potential: 0.7183
rough dielectric constant used: 15.0
gate distance from axis: 15.0 nm
transverse mode length: 6.51 nm
length of interacting region: 200.0 nm
T, half-strength repulsion, impurity-induced part only: 0.6602
T, full-strength repulsion, impurity-induced part only: 0.6033
finished without a failed check
```
